# Wavelength selection by mixed attachment and surface diffusion on stressed solids

## Problem

A solid fills the region $z<h(x,t)$ and carries an equal biaxial stress $\sigma_0$ in the $x$ and $y$ directions. Its surface is slightly wavy, $h=\varepsilon(t)\cos kx$ with $k\varepsilon\ll1$ and $k>0$. Atoms move in two ways that act in parallel: they attach to and detach from a uniform reservoir, and they diffuse along the surface.

(a) Derive the linear growth rate in the form

$$\omega(k)=(M+Bk^2)\,k\,(k_c-k),$$

and identify $M$, $B$ and $k_c$.

(b) For $M,B>0$, show that $\omega$ has one maximum on $0<k<k_c$, and that it lies at $k=2k_c/3$ if and only if $M=4Bk_c^2/9$.

(c) Find the wavenumber selected when atoms travel only through a deep medium above the solid. Explain why the tuned parallel kinetics select the same one, and say how far the resemblance goes.

(d) A coherent fcc-Al (001) film has a misfit strain of 0.01 at 600 K. Estimate the exchange rate per surface site that the condition in (b) requires. Can the film's own vapour supply it?

**Assumptions.** Elasticity is linear and isotropic, with Young modulus $E$ and Poisson ratio $\nu$. The substrate has the film's elastic constants. The surface energy $\gamma$ is isotropic, and surface stress is neglected. The flat surface is in equilibrium with the reservoir. The algebra is in atomic units, with the temperature written as the thermal energy $\theta$.

## Solution

### (a) The growth rate

**Stress.** The Airy function $\phi$ gives $\sigma_{xx}=\phi_{zz}$, $\sigma_{zz}=\phi_{xx}$ and $\sigma_{xz}=-\phi_{xz}$, which satisfy force balance. The surface normal is proportional to $(-h',1)$, so a traction-free surface requires

$$-h'\sigma_{xx}+\sigma_{xz}=0,\qquad -h'\sigma_{xz}+\sigma_{zz}=0 .$$

To first order in $\varepsilon$ these become, at $z=0$,

$$\sigma_{xz}=\sigma_0h'=-\sigma_0k\varepsilon\sin kx,\qquad \sigma_{zz}=0 .$$

A biharmonic function that decays into the solid and gives $\sigma_{zz}=0$ at $z=0$ is

$$\phi=\tfrac12\sigma_0z^2+b\,z\,e^{kz}\cos kx .$$

Its shear stress at $z=0$ is $bk\sin kx$, so $b=-\sigma_0\varepsilon$. The second $z$ derivative of $ze^{kz}$ is $2k$ at $z=0$, and therefore

$$\sigma_{xx}=\sigma_0+2kb\cos kx=\sigma_0(1-2kh).$$

Crests are relaxed and troughs are loaded further.

**Elastic energy.** The waviness causes no extra strain along $y$, so $\delta\sigma_{yy}=\nu\,\delta\sigma_{xx}$ at the surface. The energy density there is

$$U=\frac{\sigma_{xx}^2+\sigma_{yy}^2-2\nu\sigma_{xx}\sigma_{yy}}{2E},$$

because the shear stress enters only at second order. Its first-order change is

$$\delta U=\frac{\sigma_0(1-\nu)}{E}(\delta\sigma_{xx}+\delta\sigma_{yy})
=\frac{(1-\nu^2)\sigma_0}{E}\delta\sigma_{xx}
=-\frac{2(1-\nu^2)\sigma_0^2}{E}\,kh .$$

**Chemical potential.** An atom of volume $\Omega$ at the surface has $\mu=\Omega(\gamma\kappa+U)$, up to a constant. The curvature is $\kappa=-h''=k^2h$, positive at a crest. Hence

$$\delta\mu=-\Omega\gamma\,k(k_c-k)\,h,\qquad k_c=\frac{2(1-\nu^2)\sigma_0^2}{E\gamma}.$$

For $k<k_c$ the crests have the lower chemical potential, so they gain atoms.

**Kinetics.** Let $n_s$ be the density of surface sites and $\Gamma$ the equilibrium exchange rate per site. For $|\delta\mu|\ll\theta$, the net loss per site is $\Gamma\delta\mu/\theta$. The surface current is $j=-(n_sD_s/\theta)\,\partial_x\mu$, where $D_s$ is the mass-transport diffusivity, and conservation contributes $-\Omega\,\partial_xj$ to the velocity. The same $\mu$ drives both channels, so the velocities add:

$$\partial_th=-\frac{\Omega n_s\Gamma}{\theta}\delta\mu+\frac{\Omega n_sD_s}{\theta}\partial_x^2\delta\mu
=-\frac{\Omega n_s}{\theta}(\Gamma+D_sk^2)\,\delta\mu .$$

Inserting $\delta\mu$ gives $\partial_th=\omega h$ with the required form and

$$M=\frac{\gamma\Omega^2n_s\Gamma}{\theta},\qquad B=\frac{\gamma\Omega^2n_sD_s}{\theta},\qquad \frac MB=\frac{\Gamma}{D_s}.$$

### (b) The selected wavenumber

Here "selected" means fastest growing in the linear stage. Put $x=k/k_c$ and $m=M/(Bk_c^2)$. Then $\omega=Bk_c^4F(x)$, where

$$F=(m+x^2)(x-x^2),$$

$$F'=2x(x-x^2)+(m+x^2)(1-2x)=m(1-2x)+x^2(3-4x).$$

For $0<x\le\frac12$ the first term is non-negative and the second is positive, so $F'>0$. For $\frac34\le x<1$ the first term is negative and the second is not positive, so $F'<0$. Between these ranges write

$$F'=(2x-1)\,[g(x)-m],\qquad g(x)=\frac{x^2(3-4x)}{2x-1}.$$

The derivative of $g$ is

$$g'=\frac{(6x-12x^2)(2x-1)-2(3x^2-4x^3)}{(2x-1)^2}
=-\frac{2x(8x^2-9x+3)}{(2x-1)^2}.$$

The quadratic has discriminant $81-96=-15$ and is positive everywhere, so $g$ decreases steadily. It falls from $+\infty$ at $x=\frac12$ to zero at $x=\frac34$, and so equals $m$ at one point. There $F'$ changes from positive to negative, which makes the point the single maximum.

Each $m$ thus belongs to one $x$, and each $x$ between $\frac12$ and $\frac34$ to one $m$. At $x=\frac23$,

$$m=g\!\left(\tfrac23\right)=\frac{\frac49\left(3-\frac83\right)}{\frac43-1}=\frac49,
\qquad\text{so}\qquad M=\frac{4Bk_c^2}{9}.$$

This proves both directions of the claim.

The limits are $k_c/2$ for attachment alone ($m\to\infty$) and $3k_c/4$ for surface diffusion alone ($m\to0$). The choice of $M$ is not delicate. With $B$ and $k_c$ held fixed, halving $M$ moves the peak to $0.704\,k_c$, and doubling it moves the peak to $0.615\,k_c$.

### (c) Comparison with bulk diffusion

Let a deep medium above the solid carry atoms with diffusivity $D_b$ and equilibrium concentration $c_0$. If the concentration adjusts quickly, $\omega\ll D_bk^2$, its deviation obeys Laplace's equation and decays upward:

$$\delta c=\frac{c_0\,\delta\mu}{\theta}\,e^{-kz}.$$

The prefactor expresses local equilibrium at the surface. The outward flux there is $-D_b\partial_z\delta c=D_bk\,c_0\delta\mu/\theta$, so

$$\partial_th=-\frac{\Omega D_bc_0k}{\theta}\delta\mu
\quad\Longrightarrow\quad
\omega_b=Ck^2(k_c-k),\qquad C=\frac{\gamma\Omega^2D_bc_0}{\theta}.$$

Setting $2k_ck-3k^2=0$ gives $k=2k_c/3$.

**Why the peaks coincide.** Write either rate as $L(k)\,k(k_c-k)$ with a mobility $L$. Setting the derivative of $\ln\omega$ with respect to $\ln k$ to zero gives

$$\frac{d\ln L}{d\ln k}+1-\frac{k}{k_c-k}=0 .$$

At $k=2k_c/3$ the last fraction equals 2, so the local exponent of the mobility must be 1. Bulk diffusion has $L\propto k$ and meets this at every $k$. For parallel kinetics,

$$\frac{d\ln(M+Bk^2)}{d\ln k}=\frac{2Bk^2}{M+Bk^2},$$

which equals 1 when $M=Bk^2$. At $k=2k_c/3$ this is again $M=4Bk_c^2/9$. The tuned state is therefore the one in which attachment and surface diffusion contribute equally to the fastest-growing mode. An equal mixture of exponents 0 and 2 acts locally like exponent 1.

**How far the resemblance goes.** It covers the peak position but not the whole spectrum. For small $k$ the tuned rate is $Mk_ck$, whereas the bulk rate is $Ck_ck^2$. At $k=0.1\,k_c$ the parallel rate is 0.207 of its peak value, and the bulk rate is 0.061 of its own.

The peak widths also differ. For the parallel case at $x=\frac23$,

$$F=\frac89\cdot\frac29=\frac{16}{81},\qquad F''=-2m+6x-12x^2=-\frac{20}{9},\qquad -\frac{F''}{F}=\frac{45}{4}.$$

For bulk diffusion $G=x^2-x^3$ gives $G=\frac4{27}$ and $G''=2-6x=-2$, so $-G''/G=\frac{27}{2}$. Call this ratio $S$ and the peak rate $\omega_*$. Starting from equal amplitudes at all $k$, the amplitudes near the peak follow

$$e^{\omega t}\approx e^{\omega_*t}\exp\!\left[-\tfrac12S\,\omega_*t\left(x-\tfrac23\right)^2\right]$$

once $\omega_*t\gg1$. In this late-time limit, and at equal $\omega_*t$, the parallel spectrum is wider by $\sqrt{(27/2)/(45/4)}=\sqrt{6/5}$, or about 10%. A measured peak wavelength alone therefore cannot identify bulk diffusion; the long-wave growth rates separate the two cases better.

### (d) The aluminium film

The inputs are rough typical values: $E=0.44$ eV/Å³, $\nu=0.35$, $\gamma=0.07$ eV/Å² and $D_s=10^9$ Å²/s. The lattice constant of 4.05 Å gives $\Omega=16.61$ Å³ and $n_s=0.1219$ Å⁻², and $\theta=0.0517$ eV. The film stress and marginal wavenumber are

$$\sigma_0=\frac{0.44\times0.01}{1-0.35}=0.00677\ \text{eV/Å}^3,$$

$$k_c=\frac{2(1-0.35^2)(0.00677)^2}{0.44\times0.07}=2.61\times10^{-3}\ \text{Å}^{-1}.$$

The tuned wavenumber is $k_*=2k_c/3=1.74\times10^{-3}$ Å⁻¹, with a wavelength $2\pi/k_*\approx3600$ Å (360 nm). Since $M/B=\Gamma/D_s$, the condition $M=Bk_*^2$ becomes

$$\Gamma=D_sk_*^2=10^9\times(1.74\times10^{-3})^2\approx3\times10^3\ \text{s}^{-1}.$$

With $B=4.55\times10^{10}$ Å⁴/s, the peak rate is $\omega_*=16Bk_c^4/81=0.42$ s⁻¹, an e-folding time of about 2.4 s.

In equilibrium with its own vapour, a site exchanges atoms at the evaporation rate. A rough prefactor of $10^{15}$ s⁻¹ and an energy of 3.4 eV give

$$10^{15}\,e^{-3.4/0.0517}\approx3\times10^{-14}\ \text{s}^{-1}.$$

This is too small by a factor of about $10^{17}$, far beyond the uncertainty of the inputs. The vapour cannot supply the exchange. In this model the film in vacuum follows the surface-diffusion limit $3k_c/4$, with a wavelength near 3200 Å. Reaching $2k_c/3$ through the parallel kinetics would need a contacting medium that exchanges atoms rapidly and stays uniform itself.

**The model beside a real film.** The assumed stress is far above what ordinary aluminium films sustain, so the example needs a thin coherent film. A force balance on 60° misfit dislocations gives a critical thickness of about 60 Å (40 to 70 Å, depending on the core cutoff); a thicker film tends to relax. Edge dislocations, which relieve misfit more efficiently and can form by climb at this temperature, would lower the figure to about 30 Å or less, so 60 Å is a generous value. Such relaxation matters strongly, because $k_c\propto\sigma_0^2$: losing half the stress makes the marginal wavelength four times longer, and with it the wavelength selected by surface diffusion alone. Such a thin film also relies on the assumed elastic match. With a different substrate, the elastic response depends on $k$ times the film thickness $d$, and the factor $k(k_c-k)$ no longer holds. The change can be drastic: on a rigid substrate the elastic relief for $kd\ll1$ is weaker by a factor of order $kd$, and in this model the 60 Å film would be stable.

Smaller corrections can be sized for the same inputs:

- Cubic elasticity lowers $\sigma_0^2$ by 16%. With the other factors in $k_c$ held fixed, this lengthens the wavelengths by about 20%; with the cubic surface compliance included, the shift runs from 16.5% for waves along [100] to 20.5% along [110]. These cubic constants and $E$ are room-temperature values. Aluminium is softer at 600 K, and since $k_c\propto E$ at fixed misfit, the wavelengths there are longer by roughly a further 20%. An anisotropic half-space still has no length of its own, so the factor $k(k_c-k)$ keeps its form for each wave direction. The value of $k_c$ now depends on that direction, and the ratio $k_*/k_c=2/3$ is recovered for a chosen direction once $\Gamma$ is retuned to its $k_c$.
- A surface stress of 0.07 eV/Å² changes the stress relief at the crests by 0.9% at $k_*$. This shifts $k_c$ by about 1% and the growth rate at $k_*$ by about 2.5%, upward for a tensile film and downward for a compressive one.
- With rough diffusivities, diffusion through the lattice would contribute a few tenths of a percent of the surface-diffusion rate in a half-space of aluminium. The lattice of a film much thinner than $1/k_*$ carries less.

The linear stage ends at the latest when the troughs reach the substrate. Growth from one atomic layer (2 Å) to 60 Å takes only $\ln30\approx3.4$ e-foldings. The spectrum is then still broad: its full width at half maximum is about $0.39\,k_c$ for the tuned parallel rate and $0.35\,k_c$ for the bulk rate, within 4% of the Gaussian form of part (c), so the selection of a wavelength is weak.

Facets and surface oxide are not included. A facet invalidates the smooth curvature law, and (001) is a low-index orientation that can form one, so the numbers above are scales for a surface rough enough to follow that law. An oxide layer can block both transport channels.

The growth law was also tested on a wavy surface with $k\varepsilon=10^{-3}$, where the traction condition was imposed on the actual profile. For $k/k_c=0.1$, 0.4, 0.7 and 1.3, and for separate and combined channels, the measured rates differed from the formula by at most $4.5\times10^{-6}$ of its value. The tuned peak was found at $0.6667\,k_c$; the remaining values are in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough, fcc-Al film)
Young modulus: 0.44 eV/A^3
Poisson ratio: 0.35
surface energy: 0.07 eV/A^2
surface stress: 0.07 eV/A^2
misfit strain: 0.01
lattice constant: 4.05 A
temperature: 600 K
surface diffusivity: 1.0e+09 A^2/s
C11, C12, C44: 0.67, 0.38, 0.175 eV/A^3
evaporation prefactor: 1.0e+15 1/s
evaporation energy: 3.4 eV
lattice diffusion prefactor: 1.0e+15 A^2/s
lattice diffusion energy: 1.3 eV
SELECTION
crest stress slope / far stress: -2.00000
largest relative error of rate law: 4.5e-06
peak k/kc, attachment only: 0.5000
peak k/kc, surface diffusion only: 0.7500
peak k/kc, tuned parallel: 0.6667
peak k/kc, bulk diffusion: 0.6667
peak k/kc, M halved: 0.7042
peak k/kc, M doubled: 0.6149
attachment/surface rate at peak: 1.0000
local mobility exponent: 1.0000
peak sharpness, parallel: 11.25
peak sharpness, bulk: 13.50
rate(0.1 kc)/peak, parallel: 0.2071
rate(0.1 kc)/peak, bulk: 0.0608
WORKED EXAMPLE
thermal energy: 0.05170 eV
atomic volume: 16.61 A^3
site density: 0.1219 1/A^2
film stress: 0.00677 eV/A^3
kc: 2.6110e-03 1/A
marginal wavelength: 2406 A
selected k: 1.7407e-03 1/A
selected wavelength: 3610 A = 361 nm
B: 4.553e+10 A^4/s
tuned M: 1.380e+05 A^2/s
required exchange per site: 3.030e+03 1/s
peak growth rate: 0.418 1/s
e-folding time: 2.39 s
LIMITS OF THE MODEL
vacuum evaporation per site: 2.8e-14 1/s
required/vacuum exchange: 1.1e+17
Zener anisotropy ratio: 1.21
cubic shift of stress squared: -16.4 %
surface-stress shift of relief: 0.90 %
lattice/surface diffusion rate: 3.4e-03
dislocation critical thickness: 63 A
```
